# Does the avalanche voltage of a silicon regulator diode rise or fall on heating?

**Question.** I have a silicon regulator diode that breaks down by avalanche at 30 V when it sits at 300 K, and the board will take it from 200 K to 450 K. I can argue both ways. If the band gap shrinks on heating, a carrier needs less energy to ionise, so breakdown should come earlier. But there are also more phonons, so a carrier collides more often and gains less energy from the field. Which effect wins, and how do I calculate the temperature coefficient instead of guessing it?

---

**Answer.** In the model below the phonons win and the voltage rises. For an abrupt junction the coefficient is

$$\frac{d\ln V_B}{dT}=\frac{2}{m+1}\left[(m-1)\,\frac{E_p/kT^2}{\sinh(E_p/kT)}+m\,\frac{d\ln E_i}{dT}\right],$$

where $E_p$ is the phonon energy, $E_i$ the ionisation threshold and $m$ the exponent with which the ionisation coefficient grows with field. The chain of problems below builds this formula and then applies it to your diode.

**Conventions and premises.**

- $q>0$ is the elementary charge, $k$ is Boltzmann's constant and $F$ is the magnitude of the field.
- $V_B$ is the total potential drop across the depletion layer at breakdown, built-in part included.
- The junction is abrupt and one-sided, with a uniform, fully ionised doping $N$ on the depleted side and permittivity $\varepsilon$. Neither $N$ nor $\varepsilon$ depends on temperature.
- Electrons and holes have the same ionisation coefficient $\alpha$, the mean number of ionisations per unit length. It depends on the local field.
- Carriers scatter from phonons of one energy $E_p$, which does not depend on temperature.

## Problem 1: free path and energy loss

*A carrier emits phonons at the rate $A(n_p+1)$ and absorbs them at the rate $An_p$, with the same $A$ for both and $n_p$ the thermal occupation. Find the mean free path $\lambda$ and the mean energy loss per collision.*

**Solution.** The Bose–Einstein occupation is

$$n_p=\frac{1}{e^{E_p/kT}-1},\qquad 2n_p+1=\frac{e^{E_p/kT}+1}{e^{E_p/kT}-1}=\coth\frac{E_p}{2kT}.$$

The total collision rate is $A(2n_p+1)$. A carrier of speed $v$ therefore has the free path $v/[A(2n_p+1)]$. At zero temperature $n_p=0$ and the path is $\lambda_0=v/A$, so

$$\lambda=\lambda_0\tanh\frac{E_p}{2kT}.$$

An emission costs the carrier $E_p$ and an absorption returns $E_p$. Weighting the two by their shares of the collisions gives

$$\langle\Delta E\rangle=E_p\,\frac{(n_p+1)-n_p}{2n_p+1}=E_p\tanh\frac{E_p}{2kT}.$$

Both quantities shrink on heating by the same factor. Their ratio, $\langle\Delta E\rangle/\lambda=E_p/\lambda_0$, does not depend on temperature.

## Problem 2: how fast the free path shrinks

*Find $P(T)=-d\ln\lambda/dT$ and the temperature at which it is largest.*

**Solution.** Put $u=E_p/2kT$, so that $du/dT=-E_p/2kT^2$. Since

$$\frac{d\ln\tanh u}{du}=\frac{1}{\sinh u\cosh u}=\frac{2}{\sinh 2u},$$

the chain rule gives

$$P(T)=\frac{E_p/kT^2}{\sinh(E_p/kT)}>0.$$

With $z=E_p/kT$ this reads $P=(k/E_p)\,z^2/\sinh z$. It vanishes for $z\to0$ and for $z\to\infty$. Setting its derivative to zero gives $2\sinh z=z\cosh z$, or

$$\tanh z=\frac z2 .$$

The left side starts with slope 1, is concave for $z>0$ and stays below 1, so it meets the straight line once at positive $z$. The root is $z^*=$ 1.92. Thus $P$ has a single maximum, at $T^*=E_p/(kz^*)$. Below $T^*$ heating raises $P$, and above $T^*$ heating lowers it.

## Problem 3: the ionisation coefficient

*Let a carrier start each stretch of its path with zero energy. The length $\ell$ of a stretch is the distance over which the field supplies $E_i$. The carrier ionises at the end of the stretch if it has crossed it without a collision. Find $\alpha$, and then find how a coefficient of the more general form*

$$\alpha=\frac{qF}{E_i}\,g(x),\qquad x=\frac{qF\lambda}{E_i},$$

*responds to $F$, $\lambda$ and $E_i$.*

**Solution.** The stretch has the length $\ell=E_i/(qF)$. With independent collisions the chance of crossing it freely is $e^{-\ell/\lambda}$. There are $1/\ell$ stretches per unit length, so

$$\alpha=\frac{qF}{E_i}\exp\left(-\frac{E_i}{qF\lambda}\right).$$

This is the general form with $g(x)=e^{-1/x}$.

For any smooth $g$, define the local exponent

$$n=\frac{\partial\ln\alpha}{\partial\ln F}=1+\frac{d\ln g}{d\ln x}.$$

The free path enters through $x$ alone, while the threshold enters through $x$ and through the prefactor:

$$\frac{\partial\ln\alpha}{\partial\ln\lambda}=n-1,\qquad \frac{\partial\ln\alpha}{\partial\ln E_i}=-1-(n-1)=-n.$$

At a fixed field the temperature therefore acts as

$$\left(\frac{\partial\ln\alpha}{\partial T}\right)_F=-(n-1)P-n\,\frac{d\ln E_i}{dT}.$$

These are your two arguments in one line. For $n>1$ the shorter free path lowers $\alpha$, and a falling threshold raises it. For the exponential law $n=1+E_i/(qF\lambda)$, which is larger than 1 at every field.

## Problem 4: the breakdown condition

*Find the condition for breakdown in the abrupt junction, and identify the exponent that describes the whole depletion layer.*

**Solution.** Consider one electron–hole pair created somewhere in the layer of width $W$. The electron runs to one edge and the hole to the other. Together they cross the layer once, and since their coefficients are equal they create on average $I=\int_0^W\alpha\,dx$ new pairs, wherever they started. The mean total number of pairs is $1+I+I^2+\dots=1/(1-I)$ for $I<1$. It diverges as $I\to1$, so breakdown occurs at

$$\int_0^W\alpha\,dx=1.$$

Poisson's equation makes the field fall linearly from its peak $F_m$ to zero:

$$F=F_m\left(1-\frac xW\right),\qquad W=\frac{\varepsilon F_m}{qN},\qquad V_B=\frac{F_mW}{2}=\frac{\varepsilon F_m^2}{2qN}.$$

(Here $x$ is the position; elsewhere it is the scaled field of Problem 3.) Equal steps in position are equal steps in field, and the condition becomes

$$\frac{\varepsilon}{qN}\int_0^{F_m}\alpha\,dF=1.$$

Now define $m$ by

$$m+1=\frac{F_m\,\alpha(F_m)}{\int_0^{F_m}\alpha\,dF}.$$

For a power law $\alpha\propto F^m$ the integral is $F_m\alpha(F_m)/(m+1)$, so $m$ is then the local exponent itself. For other laws, integrate by parts and use $F\,d\alpha/dF=n\alpha$:

$$\int_0^{F_m}\alpha\,dF=F_m\alpha(F_m)-\int_0^{F_m}n\,\alpha\,dF
\quad\Rightarrow\quad
m=\frac{\int_0^{F_m} n\,\alpha\,dF}{\int_0^{F_m}\alpha\,dF}.$$

So $m$ is the local exponent averaged over the layer, with each place weighted by the ionisation that occurs there.

## Problem 5: the temperature coefficient

*Derive $d\ln V_B/dT$ for $\alpha=(qF/E_i)\,g(x)$, and state when it is positive.*

**Solution.** Use the scaled field $x=qF\lambda/E_i$ as the integration variable. Then $qF/E_i=x/\lambda$ and $dF=E_i\,dx/(q\lambda)$, so the breakdown condition is

$$\frac{\varepsilon E_i}{q^2N\lambda^2}\,H(X)=1,\qquad H(X)=\int_0^X x\,g(x)\,dx,\qquad X=\frac{qF_m\lambda}{E_i}.$$

The definition of $m$ turns into $m+1=X^2g(X)/H(X)$, which is $d\ln H/d\ln X$. Taking the logarithm of the condition and differentiating at constant $N$ and $\varepsilon$ gives

$$d\ln E_i-2\,d\ln\lambda+(m+1)\,d\ln X=0.$$

The peak field follows from $d\ln F_m=d\ln X-d\ln\lambda+d\ln E_i$:

$$d\ln F_m=\frac{-(m-1)\,d\ln\lambda+m\,d\ln E_i}{m+1}.$$

Since $V_B\propto F_m^2$ and $d\ln\lambda=-P\,dT$,

$$\boxed{\frac{d\ln V_B}{dT}=\frac{2}{m+1}\left[(m-1)P(T)+m\,\frac{d\ln E_i}{dT}\right]}$$

with $P$ from Problem 2. This is the formula at the top. It holds for any $g$ of the single variable $x$ for which the integrals exist, provided $m$ is the average from Problem 4.

For $m>1$ the coefficient is positive when

$$P(T)>\frac{m}{m-1}\left(-\frac{d\ln E_i}{dT}\right).$$

If $m$ stays constant, the coefficient can be integrated from a reference temperature, marked by the subscript $r$:

$$\frac{V_B}{V_r}=\left[\left(\frac{\lambda_r}{\lambda}\right)^{m-1}\left(\frac{E_i}{E_{i,r}}\right)^{m}\right]^{2/(m+1)}.$$

## Problem 6: what if the mean loss enters too?

*So far $g$ depends on $x$ alone. Multiply it by $(\langle\Delta E\rangle/E_i)^{-s}$ with a constant $s\ge0$, so that smaller losses help ionisation. How does the coefficient change?*

**Solution.** The new factor does not depend on the field. It leaves the definition of $m$ unchanged and multiplies the breakdown integral. By Problem 1, $d\ln\langle\Delta E\rangle=d\ln\lambda$, so the differentiated condition becomes

$$d\ln E_i-2\,d\ln\lambda+(m+1)\,d\ln X-s\,(d\ln\lambda-d\ln E_i)=0.$$

The same steps as before give

$$\frac{d\ln V_B}{dT}=\frac{2}{m+1}\left[(m-1-s)P+(m-s)\frac{d\ln E_i}{dT}\right].$$

Write $\theta=d\ln E_i/dT$. The bracket equals $(m-s)(P+\theta)-P$. For $P+\theta>0$ the coefficient is thus positive as long as

$$s<s_c=m-\frac{P}{P+\theta}.$$

The loss per collision falls on heating, and for $0<s<m-1$ this offsets part of the effect of the shorter free path. The case $s=0$ is the result of Problem 5.

## Problem 7: the exponent for your diode

*Take the exponential law of Problem 3 and $V_B=$ 30 V at 300 K. Find $m$ and the temperature coefficient at that temperature.*

**Solution.** With $t=F/F_m$ and $y=E_i/(qF_m\lambda)$, the breakdown integral is

$$\int_0^W\alpha\,dx=W\,\frac{qF_m}{E_i}\int_0^1 t\,e^{-y/t}\,dt .$$

The remaining integral is the exponential integral $E_3(y)$. Since $WF_m=2V_B$, the condition is

$$\frac{2qV_B}{E_i}\,E_3(y)=1,\qquad m+1=\alpha(F_m)\,W=\frac{e^{-y}}{E_3(y)}.$$

Doping, permittivity and $\lambda_0$ have dropped out: the voltage and the threshold fix $m$.

The inputs are these:

- The gap is $E_g=$ 1.12 eV at 300 K (compiled value, Wing 2021).
- The phonon energy is that of the compiled optical frequency 517 $\mathrm{cm}^{-1}$ (Ioffe Institute), so $E_p=hc\tilde\nu=$ 64.1 meV.
- The threshold is assumed to be $E_i=$ 1.5 $E_g$ at all temperatures.
- The gap is assumed to fall linearly by 0.25 meV per kelvin.

At 300 K this gives $E_i=$ 1.68 eV and $2qV_B/E_i=$ 35.7. Because $E_3$ decreases steadily from $1/2$ to zero, there is one root, $y=$ 2.06. It gives

$$m=\frac{e^{-y}}{E_3(y)}-1,$$

that is, $m=$ 3.56. The local exponent at the peak field is $1+y=$ 3.06. The average $m$ is larger because $n$ grows towards the weaker fields.

The two logarithmic rates at 300 K are $P=$ 0.00139 $\mathrm{K}^{-1}$ and $d\ln E_i/dT=$ −2.23 × 10⁻⁴ $\mathrm{K}^{-1}$. In the voltage they contribute:

- phonon term: 47.0 mV/K
- threshold term: −10.5 mV/K
- sum: $dV_B/dT=$ 36.5 mV/K, or $d\ln V_B/dT=$ 0.00122 $\mathrm{K}^{-1}$

The phonon term is the larger one, so the coefficient is positive. With the additional loss factor of Problem 6 and the same $m$, it would stay positive at this temperature for $s$ below $s_c=$ 2.37.

## Problem 8: from the cold end to the hot end

*Find the breakdown voltage of the same diode at 200 K and 450 K.*

**Solution.** Let the subscript $r$ mark the values at 300 K, and write the ratios

$$v=\frac{V_B}{V_r},\qquad e=\frac{E_i}{E_{i,r}},\qquad l=\frac{\lambda}{\lambda_r}=\frac{\tanh(E_p/2kT)}{\tanh(E_p/2kT_r)}.$$

The doping is fixed, so $F_m\propto\sqrt{V_B}$ and $y=y_r\,e/(l\sqrt v)$. The breakdown condition becomes one equation for $v$:

$$\frac{2qV_r}{E_{i,r}}\,\frac ve\,E_3\!\left(\frac{y_r\,e}{l\sqrt v}\right)=1.$$

Its left side increases with $v$, so it has one root at each temperature. Each root also gives a new $y$, hence a new $m$, and the boxed formula then gives the local slope.

| $T$ (K) | $\lambda/\lambda_r$ | $E_i$ (eV) | $m$ | $V_B$ (V) | $dV_B/dT$ (mV/K) |
|---|---|---|---|---|---|
| 200 | 1.13 | 1.72 | 3.45 | 27.2 | 17.8 |
| 300 | 1 | 1.68 | 3.56 | 30 | 36.5 |
| 450 | 0.803 | 1.62 | 3.76 | 36.5 | 48.6 |

The slope is positive in all three rows. Between the two ends the voltage rises by 9.36 V, a mean slope of 37.4 mV/K.

The phonon rate $P$ has its maximum at $T^*=$ 388 K, inside your temperature range. It is smaller at the cold end than at 300 K, and so is the slope of the voltage.

For a shortcut, insert the value of $m$ at 300 K into the constant-$m$ formula of Problem 5. It gives 27.2 V at the cold end and 36.4 V at the hot end, both within 1 per cent of the table.

So for this model diode the answer is a rise: the gap argument has the right sign for its own term, but the loss of free path outweighs it at each temperature in the table.